# Effective temperature read by a weakly coupled oscillator on an ageing system: a numerical check

```python
# Result under test: a weakly coupled classical oscillator (mass 1, frequency w0,
# coupling -a*x*O) on an ageing system settles at the energy
#     kB*Teff = w0*S(w0,t) / (2*loss(w0,t)),
# S = two-sided spectrum of the correlation of O, loss = imaginary susceptibility.
# It relaxes at the rate gamma = a^2*loss/w0 and needs gamma*t >> 1, gamma << w0.
# Reduced units: mass = 1, kB*T(bath) = 1, fast relaxation time = 1.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm, solve_continuous_lyapunov

# ---------- driven three-state system: non-Gaussian and out of equilibrium ----------
def ring_system(drive):
    level = np.array([0.0, 0.5, -0.3])
    obs = np.array([1.0, 0.0, -1.0])
    rates = np.zeros((3, 3))
    for s in range(3):
        for direction in (1, -1):
            r = (s + direction) % 3
            rates[r, s] = np.exp(-(level[r] - level[s]) / 2 + direction * drive / 2)
    slope = rates * (obs[:, None] - obs[None, :]) / 2   # derivative by the field
    rates = rates - np.diag(rates.sum(axis=0))
    slope = slope - np.diag(slope.sum(axis=0))
    system = rates.copy()
    system[0] = 1.0
    prob = np.linalg.solve(system, np.array([1.0, 0.0, 0.0]))
    return rates, slope, prob, obs - obs @ prob

def ring_teff(drive, w):
    rates, slope, prob, obs = ring_system(drive)
    propagator = np.linalg.inv(-1j * w * np.eye(3) - rates)
    spectrum = 2 * (obs @ propagator @ (prob * obs)).real
    loss = (obs @ propagator @ slope @ prob).imag
    return w * spectrum / (2 * loss)

def ring_reading(drive, w, a, degree):
    # stationary joint probability of state, x and v, expanded in Hermite functions
    rates, slope, prob, obs = ring_system(drive)
    n = degree + 1
    low = np.diag(np.sqrt(np.arange(1.0, n)), 1)
    one = np.eye(n)
    xl, xu = np.kron(low, one), np.kron(low.T, one)
    vl, vu = np.kron(one, low), np.kron(one, low.T)
    nx, nv = np.divmod(np.arange(n * n), n)
    keep = np.flatnonzero(nx + nv <= degree)
    cut = lambda matrix: matrix[np.ix_(keep, keep)]
    gen = np.kron(np.eye(3), cut(w * (vl @ xu - xl @ vu)))
    gen = gen + a * np.kron(np.diag(obs), cut(vu))
    gen = gen + np.kron(rates, np.eye(len(keep)))
    gen = gen + (a / w) * np.kron(slope, cut(xl + xu))
    size = len(keep)
    gen[0] = 0.0
    gen[0, [0, size, 2 * size]] = 1.0                  # total probability
    rhs = np.zeros(3 * size)
    rhs[0] = 1.0
    coef = np.linalg.solve(gen, rhs).reshape(3, size).sum(axis=0)
    ix = np.flatnonzero((nx[keep] == 2) & (nv[keep] == 0))[0]
    iv = np.flatnonzero((nx[keep] == 0) & (nv[keep] == 2))[0]
    return 1 + (coef[ix] + coef[iv]) / np.sqrt(2)

DRIVE = 2.0
print(f"three-state system: drive per step = {DRIVE:.1f} kB*T(bath)")
for w in (2.0, 6.0):
    assert abs(ring_teff(0.0, w) - 1) < 1e-10          # equilibrium gives the bath
    target = ring_teff(DRIVE, w)
    strong = ring_reading(DRIVE, w, 0.2, 8)
    weak = ring_reading(DRIVE, w, 0.1, 8)
    assert abs(weak - ring_reading(DRIVE, w, 0.1, 6)) < 1e-4
    assert abs(weak - target) < 0.01 * target
    assert abs(weak - target) < 0.35 * abs(strong - target)
    print(f"  w0={w:.0f}: ratio Teff={target:.5f}, reading a=0.2: {strong:.5f},"
          f" a=0.1: {weak:.5f} (bath T)")
assert ring_teff(DRIVE, 2.0) - ring_teff(DRIVE, 6.0) > 0.02

# ---------- ageing two-sector system ----------
AGE, CONNECT, PULL = 1e7, 1e6, 0.02   # PULL = a^2*chi(0)/w0^2
CHI = 1.0                           # static susceptibility of each sector

def slow_temperature(t):
    return 1 + 2 * (t / 1e7) ** (-0.1)

def two_time_spectra(w, t):
    # slow relaxation time sqrt(t); transforms over the past, from the definitions
    def decay(u):
        return np.exp(-2 * u / (np.sqrt(t) + np.sqrt(t - u)))
    def integral(f, end, kind):
        return quad(f, 0, end, weight=kind, wvar=w, epsabs=1e-8,
                    epsrel=1e-8, limit=500)[0]
    end = 40 * np.sqrt(t)
    corr = integral(lambda u: CHI * slow_temperature(t - u) * decay(u), end, 'cos')
    corr += integral(lambda u: CHI * np.exp(-u), 40, 'cos')
    loss = integral(lambda u: CHI * decay(u) / np.sqrt(t - u), end, 'sin')
    loss += integral(lambda u: CHI * np.exp(-u), 40, 'sin')
    return 2 * corr, loss

def teff(w, t):
    spectrum, loss = two_time_spectra(w, t)
    return w * spectrum / (2 * loss)

def damping(w, t, pull):
    return pull * w * two_time_spectra(w, t)[1] / (2 * CHI)

def coupled_matrices(w, pull, t, exponent):
    # variables: w0*x, v, fast part of O, slow part of O
    a = w * np.sqrt(pull / (2 * CHI))
    tau = t ** exponent
    drift = np.array([[0, w, 0, 0], [-w, 0, a, a],
                      [CHI * a / w, 0, -1, 0],
                      [CHI * a / (w * tau), 0, 0, -1 / tau]])
    noise = np.diag([0, 0, 2 * CHI, 2 * CHI * slow_temperature(t) / tau])
    return drift, noise

def energy(cov):
    return (cov[0, 0] + cov[1, 1]) / 2

def advance(cov, drift, noise, dt):
    rest = solve_continuous_lyapunov(drift, -noise)
    step = expm(drift * dt)
    return rest + step @ (cov - rest) @ step.T

def ageing_reading(w, pull, exponent=0.5, steps=460):
    edges = np.geomspace(CONNECT, AGE, steps + 1)
    cov = np.diag([0.5, 0.5, CHI, CHI * slow_temperature(CONNECT)])
    for left, right in zip(edges[:-1], edges[1:]):
        drift, noise = coupled_matrices(w, pull, (left + right) / 2, exponent)
        cov = advance(cov, drift, noise, right - left)
    return energy(cov)

print(f"ageing model: connected at age {CONNECT:.0e}, read at age {AGE:.0e} (fast times)")
print(f"  start energy of thermometer = 0.5 kB*T(bath), static pull = {PULL:.3f}")
print(f"  slow relaxation time at reading = {np.sqrt(AGE):.1f} (fast times)")
print(f"  slow temperature: at connection {slow_temperature(CONNECT):.4f},"
      f" at reading {slow_temperature(AGE):.4f} (bath T)")
for w in (0.001, 0.02, 1.0):
    spectrum, loss = two_time_spectra(w, AGE)
    target = w * spectrum / (2 * loss)
    gamma = damping(w, AGE, PULL)
    reading = ageing_reading(w, PULL)
    finer = ageing_reading(w, PULL, steps=920)
    assert abs(reading - finer) < 1e-3
    assert abs(reading - target) < 0.03 * target
    # loss-weighted mean of the two sector temperatures
    slow_x, fast_x = w * np.sqrt(AGE), w
    slow_loss, fast_loss = slow_x / (1 + slow_x**2), fast_x / (1 + fast_x**2)
    mixture = (slow_loss * slow_temperature(AGE) + fast_loss) / (slow_loss + fast_loss)
    assert abs(mixture - target) < 2e-3 * target
    print(f"  w0={w:g} (1/fast time): S={spectrum:.5g}, loss={loss:.5g}")
    print(f"    Teff={target:.4f}, reading={reading:.4f} (bath T),"
          f" difference={100 * (reading / target - 1):.2f} %")
    print(f"    gamma={gamma:.3e} (1/fast time), gamma/w0={gamma / w:.2e},"
          f" gamma*age={gamma * AGE:.1f}")
    print(f"    shift on halving the time step={finer - reading:.1e} (bath T)")

# coupling error is proportional to a^2
error_full = ageing_reading(1.0, PULL) - teff(1.0, AGE)
error_half = ageing_reading(1.0, PULL / 2) - teff(1.0, AGE)
assert 1.7 < error_full / error_half < 2.3
print(f"coupling error at w0=1: {error_full:.5f}, with a^2 halved {error_half:.5f} (bath T)")

# heating from zero energy with the sample's parameters frozen
w = 0.001
gamma = damping(w, AGE, PULL)
drift, noise = coupled_matrices(w, PULL, AGE, 0.5)
cold = np.diag([0.0, 0.0, CHI, CHI * slow_temperature(AGE)])
heated = energy(advance(cold, drift, noise, 1 / gamma))
heated_law = teff(w, AGE) * (1 - np.exp(-1))
assert abs(heated - heated_law) < 0.03 * teff(w, AGE)
print(f"w0=0.001 heated for 1/gamma={1 / gamma:.3e} (fast times):"
      f" {heated:.4f}, law {heated_law:.4f} (bath T)")

# lag behind a drifting effective temperature
frozen = energy(solve_continuous_lyapunov(drift, -noise))
lag = ageing_reading(w, PULL, steps=920) - frozen
slope_t = (teff(w, 1.02 * AGE) - teff(w, 0.98 * AGE)) / (0.04 * AGE)
lag_law = -slope_t / gamma
assert abs(lag - lag_law) < 0.1 * abs(lag_law)
print(f"w0=0.001 lag: {lag:.5f}, law {lag_law:.5f} (bath T)")

# simple ageing (slow relaxation time = age): no time to equilibrate
w_simple = 1 / CONNECT
stuck = ageing_reading(w_simple, PULL, exponent=1.0)
assert stuck < 1.0 < slow_temperature(AGE)
print(f"simple ageing, w0={w_simple:.0e} (1/fast time): reading={stuck:.4f},"
      f" slow temperature={slow_temperature(AGE):.4f} (bath T)")
print("done: every assertion held")
```

It prints:

```
three-state system: drive per step = 2.0 kB*T(bath)
  w0=2: ratio Teff=1.32604, reading a=0.2: 1.31482, a=0.1: 1.32323 (bath T)
  w0=6: ratio Teff=1.16392, reading a=0.2: 1.16312, a=0.1: 1.16372 (bath T)
ageing model: connected at age 1e+06, read at age 1e+07 (fast times)
  start energy of thermometer = 0.5 kB*T(bath), static pull = 0.020
  slow relaxation time at reading = 3162.3 (fast times)
  slow temperature: at connection 3.5179, at reading 3.0000 (bath T)
  w0=0.001 (1/fast time): S=1726.9, loss=0.28849
    Teff=2.9930, reading=3.0309 (bath T), difference=1.26 %
    gamma=2.885e-06 (1/fast time), gamma/w0=2.88e-03, gamma*age=28.8
    shift on halving the time step=-9.6e-06 (bath T)
  w0=0.02 (1/fast time): S=6.7413, loss=0.035799
    Teff=1.8831, reading=1.9179 (bath T), difference=1.85 %
    gamma=7.160e-06 (1/fast time), gamma/w0=3.58e-04, gamma*age=71.6
    shift on halving the time step=-3.8e-05 (bath T)
  w0=1 (1/fast time): S=1.0019, loss=0.50032
    Teff=1.0013, reading=1.0218 (bath T), difference=2.05 %
    gamma=5.003e-03 (1/fast time), gamma/w0=5.00e-03, gamma*age=50031.6
    shift on halving the time step=-2.2e-06 (bath T)
coupling error at w0=1: 0.02053, with a^2 halved 0.01013 (bath T)
w0=0.001 heated for 1/gamma=3.466e+05 (fast times): 1.9316, law 1.8919 (bath T)
w0=0.001 lag: 0.00716, law 0.00701 (bath T)
simple ageing, w0=1e-06 (1/fast time): reading=0.5761, slow temperature=3.0000 (bath T)
done: every assertion held
```
